**Exciton level and gap shift in a statically screened plasma**

The program solves the screened Wannier equation with the matching screened-exchange and Coulomb-hole self-energy, for n electrons and n holes per volume. Here a and Ry are the exciton Bohr radius and rydberg, κ is the inverse screening length, and W is the screened interaction. At low density the gap shift tends to −2κa Ry, proportional to √n, while the 1s level shift is linear in n. The program asserts that the linear coefficient extracted from the full equation agrees within 1% with the first-order formula; the output gives −42.33 and −42.36 Ry per na³. It also asserts agreement with a finite-difference radial solution, momentum-space integrals, limits of the carrier response and a direct linear solution for the absorption. For rough GaAs parameters at 77 K and 2×10¹⁵ cm⁻³, the gap shifts by −3.18 meV and the absorption peak by −0.52 meV. Changing only the pair attraction (screening plus phase-space blocking) or only the self-energy moves the level by +2.63 or −3.15 meV, and the program asserts that each exceeds three times the matched shift. The last lines size some neglected effects. The shift from dynamical screening is not computed, but the plasmon energy of 1.9 meV lies below the exciton rydberg, so the static approximation is weak here.

## Verification by program

```python
"""Why the exciton peak barely moves when a carrier plasma is added.

Result under test, at low density: with the SAME statically screened W in the
self-energy and in the electron-hole attraction, the gap falls as
-2*kappa (proportional to sqrt(n)), but the 1s exciton level shifts only as C*n.

Units inside the solver: exciton Bohr radius a and exciton rydberg Ry, so
kinetic energy = k^2, bare attraction V(r) = 2/r, V(q) = 8 pi/q^2.
n: density of electrons (= holes) in a^-3;  kT: temperature in Ry
re, rh: electron and hole mass divided by the reduced mass
dW = W - V;  P(q) = 8 pi * static polarisability;  kappa^2 = P(0)
Energies are measured from the gap of the empty crystal.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import dawsn, expit, sici

pi = np.pi
GL_X, GL_W = np.polynomial.legendre.leggauss(20)


def panels(edges):
    """Composite Gauss-Legendre nodes and weights."""
    half = 0.5 * np.diff(edges)
    mid = 0.5 * (edges[1:] + edges[:-1])
    nodes = (mid[:, None] + half[:, None] * GL_X).ravel()
    return nodes, (half[:, None] * GL_W).ravel()


def j0(x, y):
    """sin(xy)/(xy) for all pairs of positive x and y."""
    z = np.outer(x, y)
    return np.sin(z) / z


class Sphere:
    """s-wave sine basis sin(k_i r) in a sphere of radius R."""

    def __init__(self, R, N):
        self.R, self.N = R, N
        i = np.arange(1, N + 1)
        self.k = pi * i / R
        self.r, self.rw = panels(np.linspace(0, R, int(2 * N * pi / 14) + 2))
        edges = np.concatenate(([0.0], np.geomspace(1e-4, 0.3, 12),
                                np.linspace(0.3, 30, 101)[1:]))
        self.q, self.qw = panels(edges)
        self.j_rq = j0(self.r, self.q)
        self.j_kr = j0(self.k, self.r)
        m = np.arange(2 * N + 1)
        self.cosines = np.cos(np.outer(m * pi / R, self.r))
        x = m[1:] * pi
        self.coulomb = np.zeros(2 * N + 1)
        self.coulomb[1:] = -(2 / R) * (np.euler_gamma + np.log(x) - sici(x)[1])
        self.diff = np.abs(i[:, None] - i[None, :])
        self.plus = i[:, None] + i[None, :]

    def attraction(self, dW):
        """Matrix of 2/r + dW(r)."""
        c = self.coulomb + self.cosines @ (self.rw * dW) / self.R
        return c[self.diff] - c[self.plus]


class Carriers:
    """Thermal Fermi gas of one species, two spin states."""

    def __init__(self, n, ratio, kT):
        self.ratio, self.kT = ratio, kT
        self.h = np.sqrt(40 * ratio * kT) / 600
        self.k = (np.arange(600) + 0.5) * self.h
        self.eta = brentq(lambda e: self.density(e) / n - 1, -40, 20, xtol=1e-13)
        self.f = self.occupation(self.k)

    def occupation(self, k, eta=None):
        eta = self.eta if eta is None else eta
        return expit(eta - k**2 / (self.ratio * self.kT))

    def density(self, eta):
        return np.sum(self.k**2 * self.occupation(self.k, eta)) * self.h / pi**2

    def polarisability(self, q):
        """Static Lindhard response at finite temperature."""
        slope = self.f * (1 - self.f) * 2 * self.k / (self.ratio * self.kT)
        K, Q = self.k[None, :], q[:, None] / 2
        G = 0.5 * (K**2 - Q**2) * np.log((K + Q) / (np.abs(K - Q) + 1e-15)) + K * Q
        return self.ratio / (2 * pi**2 * q) * (G @ slope) * self.h


class Plasma:
    """Solution of the screened Wannier equation at one density."""

    def __init__(self, g, n, re, rh, kT, screen=True, self_energy=True,
                 pair_change=True):
        self.g = g
        dW, dW0 = np.zeros_like(g.r), 0.0
        self.sx, sx0, self.kappa = np.zeros(g.N), 0.0, 0.0
        self.B = np.ones(g.N)
        if n > 0:
            self.gases = [Carriers(n, re, kT), Carriers(n, rh, kT)]
            if screen:
                P = 8 * pi * sum(s.polarisability(g.q) for s in self.gases)
                self.kappa = np.sqrt(P[0])
                weight = g.qw * P / (g.q**2 + P)
                dW = -(4 / pi) * (g.j_rq @ weight)
                dW0 = -(4 / pi) * weight.sum()
            f_r = sum(j0(g.r, s.k) @ (s.k**2 * s.f) * s.h
                      for s in self.gases) / (2 * pi**2)
            product = 4 * pi * g.rw * (2 * g.r + g.r**2 * dW) * f_r
            self.sx, sx0 = g.j_kr @ product, product.sum()
            if pair_change:
                self.B = 1 - sum(s.occupation(g.k) for s in self.gases)
        assert self.B.min() > 0
        self.pair_energy = g.k**2
        self.gap = 0.0
        if self_energy:
            self.pair_energy = g.k**2 + dW0 - self.sx
            self.gap = dW0 - sx0
        self.W = g.attraction(dW if pair_change else 0 * dW)
        root = np.sqrt(self.B)
        H = np.diag(self.pair_energy) - root[:, None] * self.W * root[None, :]
        self.levels, vectors = eigh(H)
        self.strength = ((g.k * root) @ vectors)**2
        self.E = self.levels[0]

    def absorption(self, energy, hwhm):
        return np.sum(self.strength * hwhm / ((self.levels - energy)**2 + hwhm**2))

    def peak(self, hwhm):
        e = np.linspace(self.E - 0.4, self.gap + 0.3, 400)
        top = int(np.argmax([self.absorption(x, hwhm) for x in e]))
        assert 0 < top < len(e) - 1
        return minimize_scalar(lambda x: -self.absorption(x, hwhm),
                               bounds=(e[top - 1], e[top + 1]), method="bounded",
                               options={"xatol": 1e-8}).x


def exciton_units(me, mh, eps):
    """Reduced mass, Ry in meV, Bohr radius in nm."""
    mu = me * mh / (me + mh)
    ry = const.value("Rydberg constant times hc in eV") * 1e3 * mu / eps**2
    radius = const.value("Bohr radius") * 1e9 * eps / mu
    return mu, ry, radius


def carrier_shift(k):
    """Exchange plus blocking shift of the 1s level per carrier at k."""
    s = 1 + k**2
    return 8 * pi * (16 / (3 * s**3) - 4 / (3 * s**2) - 1 / s)


def linear_coefficients(re, rh, kT):
    def screening(q):
        y = [q / np.sqrt(4 * ratio * kT) for ratio in (re, rh)]
        response = sum(dawsn(v) / v for v in y) / kT
        return response * (0.5 + q**2 / 16) / (1 + q**2 / 4)**2
    c_scr = -32 * quad(screening, 0, np.inf, limit=200)[0]
    c_blk = 0.0
    for ratio in (re, rh):
        top = np.sqrt(40 * ratio * kT)
        weight = lambda k: k**2 * np.exp(-k**2 / (ratio * kT))
        c_blk += 0.5 * (quad(lambda k: weight(k) * carrier_shift(k), 0, top,
                             limit=200)[0] / quad(weight, 0, top, limit=200)[0])
    return c_scr, c_blk


def coulomb_sum(func, k):
    """Momentum-space integral of V(k-k') func(k') over all k'."""
    kernel = lambda p: p / k * func(p) * np.log((k + p) / abs(k - p))
    return 2 / pi * (quad(kernel, 0, k, limit=200)[0]
                     + quad(kernel, k, 60, limit=400)[0])


# Rough typical parameters of bulk GaAs at liquid-nitrogen temperature
ME, MH, EPS, TEMP, HWHM_MEV = 0.067, 0.45, 12.9, 77.0, 0.5
mu, RY, A_NM = exciton_units(ME, MH, EPS)
re, rh = ME / mu, MH / mu
kT_meV = const.k * TEMP / const.e * 1e3
kT = kT_meV / RY
a3 = (A_NM * 1e-7)**3
hw = HWHM_MEV / RY
box = Sphere(50.0, 400)
empty = Plasma(box, 0, re, rh, kT)

# --- solver against hydrogen and a finite-difference radial equation
assert abs(empty.E + 1) < 5e-4


def yukawa_levels(kap):
    dW = 2 * np.expm1(-kap * box.r) / box.r
    return np.linalg.eigvalsh(np.diag(box.k**2) - box.attraction(dW))[:2]


step = 0.01
rr = step * np.arange(1, 5000)
fd = eigh_tridiagonal(2 / step**2 - 2 * np.exp(-0.5 * rr) / rr,
                      -np.ones(len(rr) - 1) / step**2, select="i",
                      select_range=(0, 0))[0][0]
assert abs(yukawa_levels(0.5)[0] - fd) < 5e-4

# --- remainder after cancellation is -kappa^2 <r>: <r> = 1.5 (1s), 6 (2s)
kap = 0.005
remainder = (yukawa_levels(kap) - empty.levels[:2] - 2 * kap) / kap**2
assert np.allclose(remainder, [-1.5, -6.0], rtol=0.02)

# --- polarisability: compressibility and Boltzmann limits
gas = Carriers(0.003, re, kT)
d_eta = 1e-4
compress = (gas.density(gas.eta + d_eta) - gas.density(gas.eta - d_eta)) \
    / (2 * d_eta * kT)
assert abs(gas.polarisability(np.array([1e-3]))[0] / compress - 1) < 2e-3
thin = Carriers(1e-5, re, kT)
y = 1.5 / np.sqrt(4 * re * kT)
assert abs(thin.polarisability(np.array([1.5]))[0]
           / (1e-5 / kT * dawsn(y) / y) - 1) < 2e-3

# --- exchange energy and carrier shift from momentum-space definitions
n_ref_cm = 2e15
n_ref = n_ref_cm * a3
bare = Plasma(box, n_ref, re, rh, kT, screen=False)
k_test = box.k[15]
direct = coulomb_sum(lambda p: sum(s.occupation(p) for s in bare.gases), k_test)
assert abs(bare.sx[15] / direct - 1) < 1e-3
psi = lambda p: 8 * np.sqrt(pi) / (1 + p**2)**2
by_definition = psi(0.7) * coulomb_sum(psi, 0.7) \
    - coulomb_sum(lambda p: psi(p)**2, 0.7)
assert abs(by_definition - carrier_shift(0.7)) < 0.02
assert abs(carrier_shift(0.0) - 24 * pi) < 1e-9
classical = -32 * quad(lambda q: 2 * (0.5 + q**2 / 16) / (1 + q**2 / 4)**2,
                       0, np.inf)[0]
assert abs(classical + 24 * pi) < 1e-6

# --- low-density laws from the full equation
c_scr, c_blk = linear_coefficients(re, rh, kT)
n_small = 1e-5
low, low4 = (Plasma(box, n, re, rh, kT) for n in (n_small, 4 * n_small))
rate, rate4 = (low.E - empty.E) / n_small, (low4.E - empty.E) / (4 * n_small)
c_full = 2 * rate - rate4          # removes the next term, of relative order sqrt(n)
assert abs(c_full / (c_scr + c_blk) - 1) < 0.01
gap_power = np.log(low4.gap / low.gap) / np.log(4)
level_power = np.log(4 * rate4 / rate) / np.log(4)
assert abs(gap_power - 0.5) < 0.03 and abs(level_power - 1) < 0.05
assert abs(low.gap / (-2 * low.kappa) - 1) < 0.03

# --- worked example
print(f"electron mass {ME} m0, hole mass {MH} m0, reduced mass {mu:.4f} m0")
print(f"dielectric constant {EPS}, temperature {TEMP:.0f} K, kT = {kT_meV:.3f} meV")
print(f"exciton rydberg Ry = {RY:.3f} meV, Bohr radius a = {A_NM:.2f} nm")
print(f"kT/Ry = {kT:.3f}, a^3 = {a3:.3e} cm^3, line half-width = {HWHM_MEV} meV")
print(f"computed 1s energy, empty crystal = {empty.E:.5f} Ry")
print(f"Yukawa test kappa*a=0.5: basis {yukawa_levels(0.5)[0]:.5f} Ry, "
      f"finite differences {fd:.5f} Ry")
print(f"remainder/(kappa a)^2: 1s {remainder[0]:.3f} Ry, 2s {remainder[1]:.3f} Ry")
print(f"linear coefficient, screening part = {c_scr:.2f} Ry per n a^3")
print(f"linear coefficient, exchange+blocking = {c_blk:.2f} Ry per n a^3")
print(f"linear coefficient, sum = {c_scr + c_blk:.2f} Ry per n a^3")
print(f"linear coefficient from full equation = {c_full:.2f} Ry per n a^3")
print(f"low-density powers of n: gap shift {gap_power:.3f}, "
      f"exciton shift {level_power:.3f}")

peak_empty = empty.peak(hw)
print("Columns: n (cm^-3), kappa*a, then in meV: gap shift, binding energy,")
print("  exciton level shift, absorption peak shift; last |peak/gap| shift ratio")
for n_cm in (1e14, 3e14, 1e15, 2e15, 5e15):
    p = Plasma(box, n_cm * a3, re, rh, kT)
    moved = p.peak(hw) - peak_empty
    ratio = abs(moved / p.gap)
    print(f"{n_cm:.0e} {p.kappa:.3f} {p.gap*RY:.3f} {(p.gap-p.E)*RY:.3f} "
          f"{(p.E-empty.E)*RY:.3f} {moved*RY:.3f} {ratio:.3f}")
    assert ratio < (0.25 if n_cm <= 1e15 else 0.4)
    if n_cm == n_ref_cm:
        ref, ref_peak = p, moved
dense = Plasma(box, 1e16 * a3, re, rh, kT)
print(f"at 1e16 cm^-3: kappa*a {dense.kappa:.3f}, gap shift {dense.gap*RY:.3f} meV,")
print(f"  lowest level shift {(dense.E-empty.E)*RY:.3f} meV, "
      f"gap minus level {(dense.gap-dense.E)*RY:.3f} meV")

# --- spectrum: eigenvector sum against direct solution for the polarisation
e_test = ref.E + 0.1
M = np.diag(ref.pair_energy - e_test - 1j * hw) - ref.B[:, None] * ref.W
response = (box.k @ np.linalg.solve(M, ref.B * box.k)).imag
assert abs(response / ref.absorption(e_test, hw) - 1) < 1e-7

# --- controls: remove one half of the cancellation
only_pair = Plasma(box, n_ref, re, rh, kT, self_energy=False).E - empty.E
only_gap = Plasma(box, n_ref, re, rh, kT, pair_change=False).E - empty.E
matched = ref.E - empty.E
assert only_pair > 3 * abs(matched) and only_gap < -3 * abs(matched)
print(f"All lines below are at n = {n_ref_cm:.0e} cm^-3, n a^3 = {n_ref:.5f}")
print(f"level shift, screened attraction and blocking only = {only_pair*RY:.3f} meV")
print(f"level shift, self-energy only = {only_gap*RY:.3f} meV")
print(f"level shift, both (matched) = {matched*RY:.3f} meV")
print(f"linear-law estimate of level shift = {(c_scr+c_blk)*n_ref*RY:.3f} meV")
print(f"blocking factor 1-fe-fh at smallest k = {ref.B[0]:.4f}")

# --- convergence with box radius and largest momentum
big = Sphere(60.0, 600)
big_shift = Plasma(big, n_ref, re, rh, kT).E - Plasma(big, 0, re, rh, kT).E
change = (big_shift - matched) * RY
assert abs(change) < 0.01
print(f"box {box.R:.0f} a, {box.N} functions -> {big.R:.0f} a, {big.N}: "
      f"level shift changes by {change:.1e} meV")

# --- sizes of neglected effects
n_si = n_ref_cm * 1e6
plasmon = const.hbar * np.sqrt(n_si * const.e**2 / (const.epsilon_0 * EPS * mu
                                                     * const.m_e)) / const.e * 1e3
print(f"plasmon energy = {plasmon:.3f} meV (below Ry, so static screening is doubtful)")
print(f"no plasma screening: gap shift {bare.gap*RY:.3f} meV, "
      f"level shift {(bare.E-empty.E)*RY:.3f} meV")
saha = (kT / (4 * pi))**1.5 * np.exp(-1 / kT)
free = 0.5 * saha * (np.sqrt(1 + 4 * n_ref / saha) - 1)
print(f"Saha estimate of carriers bound as excitons = {100*(1-free/n_ref):.1f} %")
for label, mh, temp in (("light-hole mass 0.08 m0", 0.08, TEMP),
                        ("carriers at 150 K", MH, 150.0)):
    mu2, ry2, a2 = exciton_units(ME, mh, EPS)
    kT2 = const.k * temp / const.e * 1e3 / ry2
    alt = Plasma(box, n_ref_cm * (a2 * 1e-7)**3, ME / mu2, mh / mu2, kT2)
    print(f"{label}: gap shift {alt.gap*ry2:.3f} meV, "
          f"level shift {(alt.E-empty.E)*ry2:.3f} meV")
wide = ref.peak(2 * hw) - peak_empty
print(f"peak shift at half-width {HWHM_MEV} meV = {ref_peak*RY:.3f} meV")
print(f"peak shift if plasma doubles the half-width = {wide*RY:.3f} meV")
print("checks complete")
```

It prints:

```
electron mass 0.067 m0, hole mass 0.45 m0, reduced mass 0.0583 m0
dielectric constant 12.9, temperature 77 K, kT = 6.635 meV
exciton rydberg Ry = 4.768 meV, Bohr radius a = 11.71 nm
kT/Ry = 1.392, a^3 = 1.604e-18 cm^3, line half-width = 0.5 meV
computed 1s energy, empty crystal = -0.99980 Ry
Yukawa test kappa*a=0.5: basis -0.29608 Ry, finite differences -0.29621 Ry
remainder/(kappa a)^2: 1s -1.495 Ry, 2s -5.932 Ry
linear coefficient, screening part = -40.50 Ry per n a^3
linear coefficient, exchange+blocking = -1.86 Ry per n a^3
linear coefficient, sum = -42.36 Ry per n a^3
linear coefficient from full equation = -42.33 Ry per n a^3
low-density powers of n: gap shift 0.500, exciton shift 0.989
Columns: n (cm^-3), kappa*a, then in meV: gap shift, binding energy,
  exciton level shift, absorption peak shift; last |peak/gap| shift ratio
1e+14 0.076 -0.725 4.072 -0.031 -0.030 0.042
3e+14 0.132 -1.253 3.602 -0.088 -0.088 0.070
1e+15 0.240 -2.272 2.770 -0.275 -0.275 0.121
2e+15 0.339 -3.184 2.106 -0.523 -0.522 0.164
5e+15 0.534 -4.920 1.055 -1.208 -1.205 0.245
at 1e16 cm^-3: kappa*a 0.749, gap shift -6.755 meV,
  lowest level shift -2.278 meV, gap minus level 0.290 meV
All lines below are at n = 2e+15 cm^-3, n a^3 = 0.00321
level shift, screened attraction and blocking only = 2.631 meV
level shift, self-energy only = -3.150 meV
level shift, both (matched) = -0.523 meV
linear-law estimate of level shift = -0.648 meV
blocking factor 1-fe-fh at smallest k = 0.9635
box 50 a, 400 functions -> 60 a, 600: level shift changes by 7.2e-05 meV
plasmon energy = 1.915 meV (below Ry, so static screening is doubtful)
no plasma screening: gap shift -0.273 meV, level shift -0.030 meV
Saha estimate of carriers bound as excitons = 13.4 %
light-hole mass 0.08 m0: gap shift -3.198 meV, level shift -0.869 meV
carriers at 150 K: gap shift -2.344 meV, level shift -0.327 meV
peak shift at half-width 0.5 meV = -0.522 meV
peak shift if plasma doubles the half-width = -0.511 meV
checks complete
```
